\section*{Lee-Low-Pines Upper Bound on the Fröhlich Polaron Ground Energy, part 2}

An electron of charge $-e$ and band mass $m$ in a polar crystal couples linearly to optical phonons of energy $\hbar\omega$ (the Fröhlich Hamiltonian). We seek its ground energy $E_0$, in SI units, measured from the rigid-lattice band edge without the phonon zero-point energy.

The length $\ell=\sqrt{\hbar/2m\omega}$ gives $\hbar^2/2m=\hbar\omega\ell^2$. In a periodic box of volume $\Omega=L^3$, with $\mathbf k=0$ omitted, the interaction is $\sum_{\mathbf k}(V_{\mathbf k}a_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}+V^*_{\mathbf k}a^\dagger_{\mathbf k}e^{-i\mathbf k\cdot\mathbf r})$, where $\mathbf r$ is the electron position, $a_{\mathbf k}$ are the phonon operators and $|V_{\mathbf k}|^2=4\pi\alpha\ell(\hbar\omega)^2/(\Omega k^2)$. The coupling is $\alpha=e^2\Delta/(8\pi\varepsilon_0\ell\hbar\omega)$, with $\Delta=1/\varepsilon_\infty-1/\varepsilon_s$ from the fixed-ion and static dielectric constants.

For static charges, a number $\rho_{\mathbf k}$ replaces $e^{i\mathbf k\cdot\mathbf r}$, and completing the square gives the energy $-\sum_{\mathbf k}|V_{\mathbf k}|^2|\rho_{\mathbf k}|^2/\hbar\omega$.

For the moving electron, an exact transformation refers the phonons to its position. At total momentum $\mathbf P=0$ the Hamiltonian becomes
\begin{equation}
H_0=\frac{\hbar^2\mathbf N^2}{2m}+\sum_{\mathbf k}\hbar\omega a^\dagger_{\mathbf k}a_{\mathbf k}
+\sum_{\mathbf k}(V_{\mathbf k}a_{\mathbf k}+V^*_{\mathbf k}a^\dagger_{\mathbf k}),
\end{equation}
where $\mathbf N=\sum\mathbf k a^\dagger_{\mathbf k}a_{\mathbf k}$. The trial state is $U|0\rangle$ in this frame, with $|0\rangle$ the phonon vacuum and $U^{-1}a_{\mathbf k}U=a_{\mathbf k}+f_{\mathbf k}$. The optimum is $f_{\mathbf k}=-V^*_{\mathbf k}/D_k$, with $D_k=\hbar\omega(1+\ell^2k^2)$. With modes $k<\Lambda$ and $x=\ell k$, its energy is
\begin{align}
-\sum_{\mathbf k}\frac{|V_{\mathbf k}|^2}{D_k}
&\to-\frac{\Omega}{(2\pi)^3}\int_0^\Lambda4\pi k^2\,dk\,
\frac{4\pi\alpha\ell(\hbar\omega)^2}{\Omega k^2}\,
\frac1{\hbar\omega(1+\ell^2k^2)}\nonumber\\
&=-\frac2\pi\alpha\hbar\omega\int_0^{\Lambda\ell}\frac{dx}{1+x^2}
=-\frac2\pi\alpha\hbar\omega\arctan(\Lambda\ell),
\label{eq:cutoff}
\end{align}
As $\Lambda\to\infty$ this proves $E_0\le-\alpha\hbar\omega$ for every $\alpha>0$. Second-order perturbation theory gives the same sum, $D_k$ being the energy of the one-phonon intermediate state. In the trial state the mean phonon number is $\alpha/2$, the recoil energy $\alpha\hbar\omega/2$ and the interaction energy $-2\alpha\hbar\omega$.

\subsection{Numerical evaluation of the mode sum}

A sum over a finite box converges slowly. In units of $\ell$ and $\alpha\hbar\omega$ it is $-B(L)$, with
\begin{equation}
B(L)=\frac1{L^3}\sum_{\mathbf k\ne0}\frac{4\pi}{k^2(1+k^2)},\qquad
\mathbf k=\frac{2\pi}L\mathbf n .
\end{equation}
Split the summand into $4\pi/k^2$ and $-4\pi/(1+k^2)$, and compare each sum with its integral under a common smooth cutoff that is then removed. For the first part, inserting $\mathbf k=2\pi\mathbf n/L$ shows that the difference scales as $1/L$. For the second, the sum including $\mathbf k=0$ differs from the integral by terms that are exponentially small in $L$; omitting $\mathbf k=0$ adds $4\pi/L^3$. Hence
\begin{equation}
B(L)=1-\frac cL+\frac{4\pi}{L^3}+O(e^{-L}).
\end{equation}

The sums are $-0.8597$ at $L=20$ and $-0.9293$ at $L=40$. Truncating at $|\mathbf n|\le60$ with an integral for the tail leaves an error of about $2\times10^{-5}$ at $L=40$, enough to turn the second value into $-0.9292$. The combination $2B(40)-B(20)$ removes the $1/L$ term and gives $-0.9988$ for the energy. Its remaining distance from $-1$ agrees with the derived term $4\pi(2/40^3-1/20^3)=-0.0012$ in $B$. For production work the radial integral is preferable: with $x=\tan\theta$ the integrand of $\int dx/(1+x^2)$ is constant.

If a crystal has several polar branches $j$, the derivation holds mode by mode, provided the frequencies and the moduli of the couplings are even in $\mathbf k$. For dispersionless branches with couplings of the form used here, the bound is $-\sum_j\alpha_j\hbar\omega_j$, each $\alpha_j$ being defined with its own $\omega_j$ and $\ell_j$.

\subsection{The leading energy left out}

Displacing the operators at $\mathbf P=0$ gives $U^{-1}\mathbf NU=\mathbf N+\mathbf B$, where
\begin{equation}
\mathbf B=\sum_{\mathbf k}\mathbf k\left(f_{\mathbf k}a^\dagger_{\mathbf k}+f^*_{\mathbf k}a_{\mathbf k}\right),
\end{equation}
because the number $\sum\mathbf k|f_{\mathbf k}|^2$ vanishes. The square is $\mathbf N^2+\mathbf N\cdot\mathbf B+\mathbf B\cdot\mathbf N+\mathbf B^2$. Colons denote normal order. The rearrangements are
\begin{align}
\mathbf N\cdot\mathbf B+\mathbf B\cdot\mathbf N
&=2{:}\mathbf N\cdot\mathbf B{:}
+\sum_{\mathbf k}k^2(f_{\mathbf k}a^\dagger_{\mathbf k}+f^*_{\mathbf k}a_{\mathbf k}),\\
\mathbf B^2&={:}\mathbf B^2{:}+\sum_{\mathbf k}k^2|f_{\mathbf k}|^2 .
\end{align}
The coefficient of $a^\dagger_{\mathbf k}$ in the whole Hamiltonian is then $D_kf_{\mathbf k}+V^*_{\mathbf k}$, which is zero at the optimum. What remains is
\begin{equation}
U^{-1}H_0U=-\alpha\hbar\omega+\sum_{\mathbf k}\hbar\omega a^\dagger_{\mathbf k}a_{\mathbf k}
+\frac{\hbar^2}{2m}\left(\mathbf N^2+2{:}\mathbf N\cdot\mathbf B{:}+{:}\mathbf B^2{:}\right).
\end{equation}

Since $f_{\mathbf k}\propto\sqrt\alpha$, the last two terms are of order $\sqrt\alpha$ and $\alpha$. The term ${:}\mathbf N\cdot\mathbf B{:}$ gives zero on the vacuum. The leading correction therefore comes from ${:}\mathbf B^2{:}$ in second order, which creates a pair of phonons and destroys it again. Using ${:}\mathbf N\cdot\mathbf B{:}$ between creation and destruction requires it twice, since it changes the phonon number by one, and this gives order $\alpha^3$.

For $\mathbf k\ne\mathbf k'$ the pair amplitude is $(\hbar^2/2m)\,2\mathbf k\cdot\mathbf k'f_{\mathbf k}f_{\mathbf k'}$, and the pair energy is $2\hbar\omega+\hbar^2|\mathbf k+\mathbf k'|^2/2m$. A factor $1/2$ avoids counting each pair twice in the double sum. The terms with $\mathbf k=\mathbf k'$ follow the same formula because $a^{\dagger2}|0\rangle$ has norm $\sqrt2$. Thus
\begin{equation}
\delta E=-2\hbar\omega\sum_{\mathbf k\mathbf k'}
\frac{\ell^4(\mathbf k\cdot\mathbf k')^2|f_{\mathbf k}|^2|f_{\mathbf k'}|^2}
{2+\ell^2|\mathbf k+\mathbf k'|^2}.
\label{eq:pair}
\end{equation}
In three dimensions, with $u$ the cosine of the angle between the wave vectors,
\begin{equation}
\frac{\delta E}{\alpha^2\hbar\omega}=-\frac8{\pi^2}\int_0^\infty\!\!\int_0^\infty\!
\frac{x^2y^2\,dx\,dy}{(1+x^2)^2(1+y^2)^2}\,
\frac12\int_{-1}^1\!\frac{u^2\,du}{2+x^2+y^2+2xyu}.
\end{equation}
Quadrature gives $-0.01592$. Relative to the bound this correction is $0.016\,\alpha$, which vanishes as $\alpha\to0$; the bound is therefore close at weak coupling. The total $-\alpha\hbar\omega+\delta E$ is a perturbative estimate, not a new upper bound.

Equation (\ref{eq:pair}) was tested in a one-dimensional model with wave numbers $\pm1,\pm2$, $|V_k|=g$, and $\hbar\omega=\ell=1$. Its variational bound is $-2g^2(1/2+1/5)=-1.4g^2$. The Hamiltonian was diagonalized with at most nine phonons. At $g=0.05$ the gap between bound and diagonalization is $2.247\times10^{-6}$, and the pair formula gives $2.246\times10^{-6}$. At $g=0.30$ the values are $2.99\times10^{-3}$ and $2.91\times10^{-3}$. At $g=1$ they are $0.45$ and $0.36$, so the leading term there misses a fifth of the gap. The bound lies above the diagonalized energy in all three cases.

\subsection{Comparison with a localized electron}

The trial state above is spread over the crystal, with the cloud following the electron. A self-trapped alternative is the product of a Gaussian and a static lattice displacement,
\begin{equation}
\psi(\mathbf r)=\left(\frac{\beta^2}\pi\right)^{3/4}e^{-\beta^2r^2/2},\qquad b=\beta\ell .
\end{equation}
Here $|\nabla\psi|^2=\beta^4r^2\psi^2$ and $\langle r^2\rangle=3/(2\beta^2)$, so the kinetic energy is $3\hbar^2\beta^2/4m=\tfrac32b^2\hbar\omega$. The lattice sees the density transform $\rho_{\mathbf k}=e^{-k^2/4\beta^2}$. Completing the square in each oscillator, as for static charges, gives
\begin{equation}
-\sum_{\mathbf k}\frac{|V_{\mathbf k}|^2|\rho_{\mathbf k}|^2}{\hbar\omega}
=-\frac2\pi\alpha\hbar\omega\int_0^\infty e^{-x^2/2b^2}dx
=-\sqrt{\frac2\pi}\,\alpha b\,\hbar\omega .
\end{equation}
The sum $\tfrac32b^2-\sqrt{2/\pi}\,\alpha b$ is smallest at $b=(\alpha/3)\sqrt{2/\pi}$, with the value
\begin{equation}
E_{\rm loc}=-\frac{\alpha^2}{3\pi}\hbar\omega .
\end{equation}
It lies below $-\alpha\hbar\omega$ when $\alpha>3\pi\simeq9.42$. Since both energies are upper bounds, their crossing does not locate a transition of the true ground state. The model also omits the short-range coupling and the discrete lattice that matter when a carrier is confined to a few atoms.

\subsection{GaN drift layer}

The example is a conduction electron in lightly doped GaN, with rough typical parameters: $m=0.20$ electron masses, $\hbar\omega=91.0$ meV, $\varepsilon_\infty=5.3$ and $\varepsilon_s=9.5$. These give $\ell=1.447$ nm and
\begin{align}
\Delta&=\frac1{5.3}-\frac1{9.5}=0.08342,\\
\alpha&=\frac{e^2}{4\pi\varepsilon_0}\,
\frac{0.08342}{2(1.447\ {\rm nm})(0.0910\ {\rm eV})}=0.456,\\
-\alpha\hbar\omega&=-0.4561\times91.0\ {\rm meV}=-41.5\ {\rm meV}.
\end{align}
The mean phonon number is $0.456/2=0.228$. The Gaussian bound is $-2.0$ meV, far above the extended one. The pair correction is $-0.01592\times0.4561^2\times91.0=-0.30$ meV, so the bound is tight within the model. The larger uncertainties lie in the inputs and in the model itself. Changing $\varepsilon_s$ to $8.9$ or $10.4$ moves the bound to $-38.0$ or $-46.0$ meV. The mass $m$ is the rigid-lattice band mass, whereas a measured mass already contains the phonon dressing. If $0.20$ is the dressed value, the weak-coupling factor $1+\alpha/6$ (quoted, not derived here) gives $m=0.186$ and a bound of $-40.1$ meV.

\paragraph{Finite phonon zone.} A sphere with the volume of the phonon zone has radius $k_z=(6\pi^2/v)^{1/3}$, where $v$ is the primitive-cell volume. The rough lattice constants $0.319$ and $0.519$ nm give $k_z=10.90$ nm$^{-1}$ and $k_z\ell=15.8$. Equation (\ref{eq:cutoff}) then yields $-39.8$ meV. Cutting off the parabolic sum at the zone radius thus removes about 4\% of the bound.

\paragraph{Band shape.} With the dispersion $\epsilon(1+\epsilon/E_g)=\hbar^2k^2/2m$ and a gap $E_g=3.4$ eV, the second-order sum with the same zone cutoff is $-44.9$ meV, which is 5.1 meV deeper than the parabolic value. At large $k$ this $\epsilon$ grows linearly, so the sum would diverge logarithmically without the cutoff. At the zone radius it reaches about 7 eV, where the dispersion is no longer valid; a real band of smaller width could deepen the shift by several meV more. The estimate keeps the coupling unchanged; band-overlap factors below one would reduce its magnitude. For a mass of $0.22$ electron masses along the crystal axis, with the transverse mass held at $0.20$, the parabolic bound without cutoff becomes $-42.2$ meV. This choice only tests the sensitivity; the opposite ordering, $0.19$ along the axis and $0.21$ across it, gives $-41.8$ meV.

\paragraph{Acoustic phonons.} A deformation potential $\Xi$ couples to longitudinal strain with squared amplitude $\Xi^2\hbar k/(2\rho s\Omega)$, where $\rho$ is the mass density and $s$ the sound velocity. Its second-order shift is
\begin{equation}
-\frac1{2\pi^2}\int_0^{k_z}k^2dk\,
\frac{\Xi^2\hbar k/(2\rho s)}{\hbar sk+\hbar^2k^2/2m}.
\end{equation}
With rough values $\Xi=8.0$ eV, $\rho=6150$ kg/m$^3$ and $s=8000$ m/s it is $-1.1$ meV. The integrand grows as $k$ at large $k$, so this number depends strongly on the cutoff. It also rests on the parabolic recoil energy, which exceeds 20 eV at the zone radius; the smaller energies of a real band would make the shift larger in magnitude.

\paragraph{Temperature.} Let $n$ be the thermal phonon occupation. For an electron at the band edge, emission acquires the factor $1+n$. Absorption adds a real shift proportional to the principal value of $\int_0^\infty dx/(1-x^2)$. The antiderivative $\tfrac12\ln|(1+x)/(1-x)|$ vanishes at both ends, and its contributions on the two sides of $x=1$ cancel, so this shift is zero. Absorption does give a finite lifetime:
\begin{equation}
\hbar\Gamma=2\pi n\,\alpha\hbar\omega\,\frac2\pi\int_0^\infty\delta(1-x^2)\,dx
=2n\alpha\hbar\omega ,
\end{equation}
because the delta function contributes $1/2$. At 300 K, $n=0.0305$, the shift is $-42.8$ meV and the broadening 2.5 meV. At 425 K, $n=0.0909$, they are $-45.3$ and 7.5 meV. These are second-order results for the polar coupling without the zone cutoff; with it the shifts are $-41.0$ and $-43.3$ meV. They are not the full temperature dependence of the band edge. The acoustic shift above grows from $-1.1$ meV to about $-2.2$ meV at 300 K and $-2.9$ meV at 425 K, and thermal expansion is not included.

\paragraph{Carrier density and field.} At $10^{16}$ cm$^{-3}$ the density is $0.0045$ of the band's effective density of states at 300 K, and the plasma energy, evaluated with $\varepsilon_\infty$, is 3.6 meV, far below $\hbar\omega$; screening by the ions would lower it further. The isolated-electron picture is then reasonable. In a contact layer at $10^{19}$ cm$^{-3}$ the ratio is 4.5 and the plasma energy is 114 meV, above $\hbar\omega$, so degeneracy and screening invalidate it. A uniform field makes the energy unbounded below, so strictly no ground state exists. The field disturbs the dressing only weakly when $eF\ell\ll\hbar\omega$, that is, for $F$ well below 0.63 MV/cm. This condition is necessary but not sufficient for using the band-edge result: in the parabolic model with golden-rule rates at zero temperature, the energy an electron loses to polar phonons per unit path never exceeds $e$ times about 0.13 MV/cm, and heating moves electrons away from the band edge at lower fields already. At 2.0 MV/cm, still under the rough breakdown field of 3 MV/cm, the drop across $\ell$ is 289 meV.

\subsection{Using the number in a device model}

For low-field electrons in bulk GaN, the long-range polar coupling lowers the band edge by roughly 40 meV in this model. The static corrections evaluated above are each about 5 meV or less, but those for the band shape and the acoustic phonons are themselves uncertain by several meV, because the dispersions used do not hold out to the zone boundary. The inequality applies to the Fröhlich Hamiltonian with the stated inputs, not directly to the material. Wurtzite GaN has direction-dependent polar modes, which a single phonon energy replaces, and the dense confined channel of a GaN transistor lies outside the isolated bulk model.

The shift is measured from a rigid-lattice band edge. A measured band gap already contains the lattice dressing, so the shift must not be subtracted from it again. It belongs in a calculation whose band edge was obtained with fixed ions. The numerical output gives the inputs and intermediate values.

\section*{Computed results}
\begin{verbatim}
FEW-MODE MODEL, energies in hw
g=0.05: bound -0.0035000, diagonalized -0.0035022
   gap 2.2474e-06, pair formula 2.2457e-06
g=0.30: bound -0.1260000, diagonalized -0.1289924
   gap 2.9924e-03, pair formula 2.9104e-03
g=1.00: bound -1.4000000, diagonalized -1.8492933
   gap 4.4929e-01, pair formula 3.5931e-01
THREE DIMENSIONS, energies in alpha*hw
box sum, L = 20 ell: -0.8597
box sum, L = 40 ell: -0.9292
extrapolated to infinite L: -0.9988
phonon number / alpha: 0.5000
recoil energy: 0.5000
interaction energy: -2.0000
pair correction / (alpha^2 hw): -0.01592
alpha where Gaussian bound crosses: 9.425
GaN INPUTS (rough)
mass 0.20 m_e, along axis 0.22 m_e
phonon energy 91.0 meV, gap 3.4 eV
eps_inf 5.3, eps_static 9.5
lattice constants 0.319, 0.519 nm
acoustic deformation potential 8.0 eV
mass density 6150 kg/m3, sound 8000 m/s
GaN RESULTS
1/eps_inf - 1/eps_static: 0.08342
alpha: 0.4561
polaron length ell: 1.447 nm
upper bound -alpha*hw: -41.51 meV
same from dielectric mode sum: -41.51 meV
mean phonon number: 0.228
localized Gaussian bound: -2.01 meV
NEGLECTED EFFECTS
pair correction: -0.301 meV
zone radius: 10.90 1/nm, times ell 15.77
bound with zone cutoff: -39.84 meV
cutoff and nonparabolic band: -44.92 meV
bound with anisotropic mass: -42.17 meV
acoustic-phonon shift: -1.08 meV
300 K: phonon occupation 0.0305
   edge shift -42.78 meV, broadening 2.53 meV
425 K: phonon occupation 0.0909
   edge shift -45.28 meV, broadening 7.55 meV
band density of states, 300 K: 2.24e+18 cm^-3
drift layer 1e+16 cm^-3: n/Nc 0.0045, plasma 3.6 meV
contact layer 1e+19 cm^-3: n/Nc 4.4554, plasma 114.1 meV
drop over ell at 2.0 MV/cm: 289 meV
field where drop equals hw: 0.629 MV/cm
breakdown field (rough input): 3 MV/cm
\end{verbatim}
